# Thermal energy spectrum 100 nm above hot silicon carbide

## Problem

A thick, flat piece of SiC fills $z<0$ at temperature $T=600$ K. The vacuum above it contains no radiation except what the SiC emits. The permittivity is that of one damped lattice oscillator,

$$\varepsilon(\omega)=\varepsilon_\infty\,\frac{\omega_L^2-\omega^2-i\Gamma\omega}{\omega_T^2-\omega^2-i\Gamma\omega},$$

for the time factor $e^{-i\omega t}$. The model takes as inputs $\varepsilon_\infty=6.7$ and, as wavenumbers, $\omega_T=793$, $\omega_L=969$ and $\Gamma=4.8$ cm$^{-1}$, which roughly represent SiC at room temperature. Find the spectrum of the thermal energy density at height $d=100$ nm. Where is the energy concentrated, and how narrowly? Zero-point energy is left out.

## A tempting solution

A black surface fills the half-space of outgoing directions with half the blackbody density. With $\Theta=\hbar\omega/(e^{\hbar\omega/k_BT}-1)$, this half is $\Theta\omega^2/(2\pi^2c^3)$. A real surface emits the fraction $1-|r|^2$ in each direction and polarization. An infinite plane looks the same from every height, so the result should not depend on $d$.

Between $\omega_T$ and $\omega_L$ the real permittivity is mostly negative, so SiC reflects well and emits poorly. At 948 cm$^{-1}$ the blackbody density is $4.88\times10^{-8}$ J/m³ per cm$^{-1}$, while the density far from the surface, at 100 µm, is $1.82\times10^{-9}$. The emissivity averaged over solid angle (not the cosine-weighted hemispherical value, which is 0.096) is thus $1.82\times10^{-9}/(2.44\times10^{-8})\approx0.075$. By this argument the spectrum at 100 nm has a broad gap around 948 cm$^{-1}$.

## The fault

The argument counts the waves that carry energy away. Write the wavevector parallel to the surface as $\kappa k_0$, with $k_0=\omega/c$. Waves with $\kappa>1$ decay with height and carry no energy to a distant detector, but they do hold energy near the surface. At 948 cm$^{-1}$, $k_0d=0.0596$, so waves with $\kappa$ of order $1/(k_0d)\approx17$, and even a few times larger, still contribute at the observation height. The sum must start from the sources and keep every $\kappa$.

## The field of the thermal currents

Let $q_1=\sqrt{1-\kappa^2}$ and $q_2=\sqrt{\varepsilon-\kappa^2}$ be the normal wavevectors in vacuum and SiC, in units of $k_0$, with $\mathrm{Im}\,q\ge0$. The starting law is the fluctuation–dissipation theorem. With $E(t)=\int E(\omega)e^{-i\omega t}d\omega/2\pi$, a local medium of conductivity $\omega\varepsilon_0\varepsilon''$ contains random currents obeying

$$\langle j_m(\mathbf r,\omega)j_n^*(\mathbf r',\omega')\rangle=2\pi\delta(\omega-\omega')\,\delta_{mn}\,\delta(\mathbf r-\mathbf r')\,2\omega\varepsilon_0\varepsilon''\Theta .$$

Different depths and directions are uncorrelated, so their energies add. Take a current sheet $e^{i\kappa k_0x}\delta(z-z')$ of unit strength.

**Current along $y$ (s polarization).** The wave equation gives a jump $-i\omega\mu_0$ in $\partial_zE_y$, so the upward wave has amplitude $-Z_0/(2q_2)$, with $Z_0=\sqrt{\mu_0/\varepsilon_0}$. At the surface, continuity of $E_y$ and $\partial_zE_y$ reads $1+\rho=\tau$ and $q_2(1-\rho)=q_1\tau$. Hence $\tau=2q_2/(q_1+q_2)$, and just above the surface

$$|E_y/Z_0|^2=\frac{1}{|q_1+q_2|^2}$$

apart from the decay inside SiC.

**Currents along $x$ and $z$ (p polarization).** Here $(\nabla^2+\varepsilon k_0^2)H_y=-(\nabla\times\mathbf j)_y$. The $x$ current makes $H_y$ jump by $-1$, hence an upward amplitude of size $1/2$; the $z$ current gives $\kappa/(2q_2)$. Continuity of $H_y$ and $\varepsilon^{-1}\partial_zH_y$ gives $\tau=2q_2/(\varepsilon q_1+q_2)$. The two currents together produce

$$|H_y|^2=\frac{|q_2|^2+\kappa^2}{|\varepsilon q_1+q_2|^2}.$$

In vacuum the partner field (magnetic for s, electric for p, in matching units) has squared size $\kappa^2+|q_1|^2$ times the field shown. The total is therefore multiplied by $1+\kappa^2+|q_1|^2$, which equals 2 for $\kappa<1$ and $2\kappa^2$ for $\kappa>1$.

The decay inside SiC gives the depth integral $\int_{-\infty}^0e^{2k_0z'\mathrm{Im}\,q_2}dz'=1/(2k_0\,\mathrm{Im}\,q_2)$. Positive and negative frequencies contribute equally, so per unit positive $\omega$ the energy $\frac12\varepsilon_0E^2+\frac12\mu_0H^2$ carries a factor $1/2\pi$. The sum over parallel wavevectors is $\int k_0^2\kappa\,d\kappa/2\pi$. Collecting factors,

$$\frac{1}{2\pi}\cdot2\omega\varepsilon_0\varepsilon''\Theta\,\mu_0\cdot\frac{k_0^2}{2\pi}\cdot\frac{1}{2k_0\mathrm{Im}\,q_2}
=\frac{\Theta\omega^2}{2\pi^2c^3}\,\frac{\varepsilon''}{2\,\mathrm{Im}\,q_2},$$

and therefore

$$u=\frac{\Theta\omega^2}{2\pi^2c^3}\int_0^\infty\!\kappa\,d\kappa\,\frac{\varepsilon''(1+\kappa^2+|q_1|^2)}{2\,\mathrm{Im}\,q_2}\left[\frac{1}{|q_1+q_2|^2}+\frac{\kappa^2+|q_2|^2}{|\varepsilon q_1+q_2|^2}\right]e^{-2k_0d\,\mathrm{Im}\,q_1}.$$

## From sources to reflection coefficients

Since $q_2^2=\varepsilon-\kappa^2$, we have $\varepsilon''=2\,\mathrm{Re}\,q_2\,\mathrm{Im}\,q_2$. The s term thus has the numerator $\varepsilon''/(2\,\mathrm{Im}\,q_2)=\mathrm{Re}\,q_2$. The p term has $(\kappa^2+|q_2|^2)\mathrm{Re}\,q_2$, which is $\mathrm{Re}(\varepsilon q_2^*)$, because $\varepsilon q_2^*=\kappa^2q_2^*+|q_2|^2q_2$.

Let $r_s=(q_1-q_2)/(q_1+q_2)$ and $r_p=(\varepsilon q_1-q_2)/(\varepsilon q_1+q_2)$.

- For $\kappa<1$, $q_1$ is real and $1-|r_s|^2=4q_1\mathrm{Re}\,q_2/|q_1+q_2|^2$.
- For $\kappa>1$, $q_1=ig$ with $g=\sqrt{\kappa^2-1}$, and $\mathrm{Im}\,r_s=2g\,\mathrm{Re}\,q_2/|q_1+q_2|^2$.

The p relations follow on replacing $\mathrm{Re}\,q_2$ by $\mathrm{Re}(\varepsilon q_2^*)$ and the denominator by $|\varepsilon q_1+q_2|^2$. Inserting them,

$$u=\frac{\Theta\omega^2}{2\pi^2c^3}\left\{\int_0^1\!\frac{\kappa\,d\kappa}{q_1}\,\frac{2-|r_s|^2-|r_p|^2}{2}+\int_1^\infty\!\frac{\kappa^3d\kappa}{g}\,\mathrm{Im}(r_s+r_p)\,e^{-2gk_0d}\right\}.$$

The first integral is the tempting solution; for $r=0$ it equals 1 and returns half the blackbody density. The second is what was missing. At 793, 940 and 1200 cm$^{-1}$ and 100 nm, direct integration over the current sheets agrees with this formula to a relative $7\times10^{-6}$.

## The near-field limit

With $\kappa\,d\kappa=g\,dg$, the second integral becomes $\int_0^\infty(1+g^2)\,\mathrm{Im}(r_s+r_p)e^{-2gk_0d}dg$. For $k_0d\ll1$ large $g$ dominates near the resonance. There $q_2\to ig$, so $r_p\to(\varepsilon-1)/(\varepsilon+1)$, while $r_s\approx(\varepsilon-1)/(4g^2)$ is small. Using $\int_0^\infty g^2e^{-2gk_0d}dg=1/(4k_0^3d^3)$,

$$u\simeq\frac{\Theta}{8\pi^2\omega d^3}\,\mathrm{Im}\,\frac{\varepsilon-1}{\varepsilon+1}.$$

For the oscillator, define $\omega_S^2=(\varepsilon_\infty\omega_L^2+\omega_T^2)/(\varepsilon_\infty+1)$ and $S=\omega_S^2-\omega^2-i\Gamma\omega$. Adding 1 to $\varepsilon$ gives

$$\varepsilon+1=\frac{(\varepsilon_\infty+1)\,S}{S-(\omega_S^2-\omega_T^2)} .$$

Then

$$\frac{\varepsilon-1}{\varepsilon+1}=1-\frac{2}{\varepsilon+1}=1-\frac{2}{\varepsilon_\infty+1}+\frac{2(\omega_S^2-\omega_T^2)}{(\varepsilon_\infty+1)\,S}.$$

Only the last term is complex. With $\mathrm{Im}(1/S)=\Gamma\omega/|S|^2$ and $\omega_S^2-\omega_T^2=\varepsilon_\infty(\omega_L^2-\omega_T^2)/(\varepsilon_\infty+1)$,

$$u\simeq\frac{\Theta}{8\pi^2d^3}\,\frac{2\varepsilon_\infty(\omega_L^2-\omega_T^2)}{(\varepsilon_\infty+1)^2}\,\frac{\Gamma}{(\omega_S^2-\omega^2)^2+\Gamma^2\omega^2}.$$

Near $\omega_S$ the denominator is about $\omega_S^2[4(\omega-\omega_S)^2+\Gamma^2]$, which doubles at $|\omega-\omega_S|=\Gamma/2$. The full width at half maximum is therefore $\Gamma$ to leading order in $\Gamma/\omega_S$.

## Which root of $\mathrm{Re}\,\varepsilon=-1$?

Put $y=\omega^2-\omega_T^2$ and $Y=\omega_S^2-\omega_T^2$. From $\varepsilon=\varepsilon_\infty[1-(\omega_L^2-\omega_T^2)/(y+i\Gamma\omega)]$, the condition $\mathrm{Re}\,\varepsilon=-1$ becomes

$$y^2+\Gamma^2\omega^2=Yy,\qquad\text{and then}\qquad \varepsilon''=(\varepsilon_\infty+1)\,\Gamma\omega/y .$$

For weak damping there are two roots. The upper one, $y\approx Y-\Gamma^2\omega^2/Y$, lies just below $\omega_S$: 947.95 against 947.99 cm$^{-1}$, with $\varepsilon''=0.130$. The lower one, $y\approx\Gamma^2\omega^2/Y$, lies at 793.03 cm$^{-1}$, with $\varepsilon''=546$.

At either root, $\mathrm{Im}[(\varepsilon-1)/(\varepsilon+1)]=2/\varepsilon''$. This is 15.4 at the upper root and 0.004 at the lower one. The strong resonance therefore needs small loss as well as $\mathrm{Re}\,\varepsilon=-1$.

The density at the lower root is still 1.7 % of the peak density, and 97 % of it is evanescent s-polarized energy. The large $\varepsilon''$ makes $\mathrm{Im}\,r_s$ appreciable there.

## Numbers at 100 nm

At the peak the photon energy is 0.1175 eV and $\hbar\omega/k_BT=2.27$, so $\Theta=2.16\times10^{-21}$ J. The blackbody density $\Theta\omega^2/(\pi^2c^3)$, converted to unit wavenumber, is the $4.88\times10^{-8}$ J/m³ per cm$^{-1}$ used above. Dividing the near-field law by it gives

$$\frac{u}{u_{\rm bb}}\simeq\frac{1}{8(k_0d)^3}\,\frac{2}{\varepsilon''}=\frac{15.4}{8\,(0.0596)^3}\approx9.1\times10^3 .$$

The full integral also gives $9.1\times10^3$, or $4.46\times10^{-4}$ J/m³ per cm$^{-1}$. The tempting solution is too low by a factor of about $2.4\times10^5$.

The peak of the full spectrum is at 947.89 cm$^{-1}$ (10.55 µm, 28.4 THz), 0.06 cm$^{-1}$ below the upper root. Its width is 4.86 cm$^{-1}$, so $\omega/\Delta\omega\approx195$.

Changing one parameter at a time confirms what sets these values. With $\omega_L=920$ cm$^{-1}$ the peak moves to 904.44 and the root to 904.46 cm$^{-1}$. With $\Gamma$ doubled the width becomes 9.66 cm$^{-1}$. At 300 K with the same permittivity, the peak moves by less than 0.01 cm$^{-1}$.

"Nearly monochromatic" has limits. The band within $10\Gamma$ of the peak, about ±5 % in frequency, holds 84 % of the energy; the band between the half-maximum points holds 44 %. Lorentzian tails outside the wider band account for about 3 %. Waves with $1<\kappa^2<\mathrm{Re}\,\varepsilon$, which travel inside SiC but are evanescent in vacuum, supply 9.5 %. Propagating waves supply 0.8 %.

The height matters. At 1 µm the share in the same band is 8 %, and at 100 µm it is 1.5 %. These two shares need a sample several millimetres thick, because the model absorbs weakly outside the band from $\omega_T$ to $\omega_L$. A free-standing 0.35 mm slab, with its internal reflections added incoherently, emits only 57 % of the propagating energy. The shares then become about 9 % and 2.6 %, while the share at 100 nm stays near 85 %. The total at 100 nm, $3.9\times10^{-3}$ J/m³, is 40 times that of blackbody radiation at 600 K.

## Retardation

At 100 nm the peak lies slightly below $\omega_S$ mainly because the surface wave is dispersive. Its condition $\varepsilon q_1+q_2=0$ gives $\kappa^2=\varepsilon/(\varepsilon+1)$, hence $\varepsilon+1=-1/g^2$. Let $\varepsilon'_\omega$ be the slope of $\mathrm{Re}\,\varepsilon$ at $\omega_S$. To first order in the shift, which is accurate for large $g$, each wave then resonates at $\omega_S-1/(\varepsilon'_\omega g^2)$. Averaging with the weight $g^2e^{-2gk_0d}$ gives

$$\delta\omega\approx\frac{1}{\varepsilon'_\omega}\,\frac{1/(2k_0d)}{2/(2k_0d)^3}=\frac{2(k_0d)^2}{\varepsilon'_\omega}.$$

The near-field law itself peaks about 0.01 cm$^{-1}$ below $\omega_S$, because of the damping and the fall of $\Theta$ with frequency, so the shift due to retardation is counted from that peak. At 30 nm the estimate is 0.0118 cm$^{-1}$ and the full spectrum gives 0.0105. At 100 nm the values are 0.131 and 0.091.

The average assumes that every individual shift is well below $\Gamma/2$. This fails for $g<g_*=\sqrt{2/(\varepsilon'_\omega\Gamma)}\approx2.8$, where the waves are detuned from the peak and pull it less. They make up a fraction $1-e^{-2g_*k_0d}$ of the predicted shift: about 0.28 at 100 nm and 0.09 at 30 nm. The sharp cut at $g_*$ is crude, but these fractions are of the same size as the shortfalls found, 0.31 and 0.11.

## Real SiC at 600 K

The parameters represent room temperature, and heating changes both the damping and the phonon frequencies. If the phonon decays into two of half its frequency, $\Gamma$ grows in proportion to $1+2n$, where $n$ is their thermal occupation. Suppose all of the room-temperature damping is of this kind. Evaluated at $\omega_T$, the rule gives 8.0 cm$^{-1}$ at 600 K, lowers the peak to 60 % of the value above and widens it to 8.1 cm$^{-1}$. Evaluated at $\omega_S$, it gives 7.6 cm$^{-1}$ and 64 %. Height times width hardly changes.

A rough thermal softening of both phonons by 6 cm$^{-1}$ puts the peak at 941.9 cm$^{-1}$, still within 0.1 cm$^{-1}$ of the shifted root. In hexagonal SiC with its axis normal to the surface, axial phonons lower by a rough 5 cm$^{-1}$ move the peak by −2.6 cm$^{-1}$. For $10^{17}$ cm$^{-3}$ free carriers, with rough mass $0.4\,m_e$ and mobility 100 cm²/Vs, the shift is +0.4 cm$^{-1}$. The effect grows with doping. At $10^{18}$ cm$^{-3}$ the shift is +4.4 and the width 7.0 cm$^{-1}$. At $5\times10^{18}$ cm$^{-3}$ with mobility 50 cm²/Vs, in the range of conductive substrates, the shift is +20, the width 26 cm$^{-1}$ and the height 22 % of the undoped value. The narrow peak thus belongs to lightly doped or semi-insulating SiC.

Radiation from a 300 K room adds at most $2\times10^{-5}$ of the peak density. Spatial dispersion is larger than (lattice constant/$d$)$^2\approx2\times10^{-5}$ suggests, because for a surface mode the leading correction is first order in the parallel wavevector $k$. If the longitudinal phonon disperses as $\omega_L^2-\beta^2Q^2$, a longitudinal wave with $K=\sqrt{\omega_L^2-\omega_S^2}/\beta$ carries energy into the crystal. With a specularly reflecting boundary it adds about $(\varepsilon_\infty+1)k/(\varepsilon_\infty K)$ to $\varepsilon''$. For $k\approx3/(2d)$ and a rough $\beta=10$ km/s this is 0.005 against 0.13. The peak is then 3 to 4 % lower and wider (2 to 5 % for $\beta$ from 5 to 15 km/s) and moves by less than 0.01 cm$^{-1}$; the figure depends on the boundary condition assumed. Surface roughness is left out, as is the disturbance by a probe at this height, so the result describes the undisturbed field. The numerical output lists the remaining values.

## Values computed for the example and the checks

```
inputs: eps_inf 6.7, nu_T 793.0, nu_L 969.0, damping 4.8 cm^-1
temperature 600 K, height 100 nm
k0*d at nu_S: 0.0596
nu_S from formula: 947.991 cm^-1
upper root of Re eps = -1: 947.950 cm^-1
  Im eps there: 0.1299
lower root of Re eps = -1: 793.034 cm^-1
  Im eps there: 545.7
  density there / peak density: 0.0170
  evanescent s share there: 0.9711
peak at 100 nm: 947.889 cm^-1 = 0.11752 eV
  = 10.550 um = 28.417 THz
peak minus upper root: -0.061 cm^-1
peak density: 4.4637e-04 J/m^3 per cm^-1
peak / blackbody density: 9142.1
full width at half maximum: 4.859 cm^-1; Q = 195.1
evanescent p share at peak: 0.999983
full / near-field law at nu_S: 10 nm 1.000136, 100 nm 1.00163
red shift at 30 nm: 0.0105, estimate 0.0118 cm^-1
red shift at 100 nm: 0.0912, estimate 0.1313 cm^-1
nu (cm^-1): density at 100 nm, at 100 um (J/m^3 per cm^-1)
    700.00: 5.878e-07, 1.097e-08
    793.00: 7.654e-06, 3.979e-09
    900.00: 1.394e-06, 8.303e-10
    940.00: 4.009e-05, 1.492e-09
    947.89: 4.464e-04, 1.823e-09
    955.00: 4.517e-05, 2.288e-09
   1000.00: 8.700e-07, 2.272e-08
   1200.00: 1.387e-07, 1.894e-08
height: total J/m^3, share in half-max band, share within 10 dampings
  100 nm: 3.9119e-03, 0.4354, 0.8442
  1 um: 9.8837e-05, 0.0113, 0.0789
  100 um: 3.1056e-05, 0.0003, 0.0145
100 nm, energy within 10 dampings / near-field law: 1.0167
100 nm, shares of total: near-field tails 0.032,
  waves travelling in SiC only 0.095, propagating 0.0079
blackbody total at 600 K: 9.8052e-05 J/m^3
nu_L set to 920: peak 904.438, root 904.460 cm^-1
damping doubled: width 9.661 cm^-1
peak at 300 K, same material: 947.883 cm^-1
source-sum test, largest relative error: 6.9e-06
convergence shifts: total 8.7e-06, peak 2.2e-16 (relative)
hot damping estimate: 8.03 cm^-1 (factor 1.672)
  peak density factor 0.601, width 8.09 cm^-1
softening 6 cm^-1: peak 941.90, root 941.96 cm^-1
axial phonons 5 cm^-1 lower: peak shift -2.62 cm^-1
carriers 1e+17 cm^-3, mass 0.4 m_e, 100 cm2/Vs:
  peak shift 0.44, width 5.01 cm^-1
nonlocality scale (lattice constant/height)^2: 1.9e-05
300 K room radiation, upper bound / peak: 2.0e-05
```
